# Carbon on nitrogen and gallium sites in GaN at equilibrium: test program

```python
"""
Carbon in GaN: ratio R = [C_N^-]/[C_Ga^+] of charged acceptors to charged donors.
Result under test:  R = exp((2*EF - W)/kT), independent of the carbon chemical
potential mu_C at fixed EF, T and mu_N - mu_Ga, as long as carbon is dilute.
EF : Fermi level above the valence edge;  W : free energy of moving one carbon
atom from a Ga site (charge +1) to an N site (charge -1) at EF = 0.
If carbon itself sets EF through charge neutrality, R does depend on mu_C.
Energies in eV, densities in cm^-3, temperatures in K.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

K_B = const.k / const.e
T_GROWTH, T_ROOM = 1300.0, 300.0
KT = K_B * T_GROWTH

# Rough typical values for GaN, and round model parameters
GAP_GROWTH, GAP_ROOM = 2.8, 3.4
MASS_E, MASS_H, EPS_R = 0.2, 1.5, 9.0
SITES = 4.4e22                  # sites per cm^3 on each sublattice
N_SI = 1e17                     # fixed, ionized silicon donors
LEVEL_A = 0.9                   # C_N (0/-) level above the valence edge
DEPTH_D = 0.03                  # C_Ga (+/0) level below the conduction edge
LEVEL_D = GAP_GROWTH - DEPTH_D
G_A0, G_D0 = 4, 2               # degeneracies of the neutral centres
BOND_NM = 0.195                 # Ga-N distance

# Model site energies; only the combination W affects the ratio
E_GA, E_N = -3.0, -5.0
MU_GA, MU_N = -3.2, -4.8        # sum equals E_GA + E_N: equilibrium with GaN
E_D, E_A = -6.0, -3.2           # C_Ga^+ and C_N^-
W = (E_A - E_N + MU_N) - (E_D - E_GA + MU_GA)
PAIR_BINDING = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * BOND_NM * 1e-9)


def ratio_formula(fermi, transfer=W):
    return np.exp((2 * fermi - transfer) / KT)


# ---- Explicit microstates of a ring with three Ga and three N sites ----
def list_microstates(m=3):
    ga_states = ["host", "plus"] + ["neutral"] * G_D0
    n_states = ["host", "minus"] + ["neutral"] * G_A0
    rows = []
    for ga in product(ga_states, repeat=m):
        for ni in product(n_states, repeat=m):
            pairs = sum((ga[i] == "plus") * ((ni[i] == "minus")
                        + (ni[i - 1] == "minus")) for i in range(m))
            rows.append((ga.count("host"), ga.count("plus"), ga.count("neutral"),
                         ni.count("host"), ni.count("minus"),
                         ni.count("neutral"), pairs))
    return np.array(rows, dtype=float).T


MICROSTATES = list_microstates()


def enumerate_means(fermi, mu_c, d_mu_n=0.0, binding=0.0):
    """Thermal means of the seven counts, from total energies and particle numbers."""
    ga, d_plus, d_zero, ni, a_minus, a_zero, pairs = MICROSTATES
    energy = (E_GA * ga + E_D * d_plus + (E_D + LEVEL_D) * d_zero
              + E_N * ni + E_A * a_minus + (E_A - LEVEL_A) * a_zero
              - binding * pairs)
    carbon = d_plus + d_zero + a_minus + a_zero
    electrons = a_minus - d_plus
    grand = (energy - (MU_GA - d_mu_n) * ga - (MU_N + d_mu_n) * ni
             - mu_c * carbon - fermi * electrons)
    weight = np.exp(-(grand - grand.min()) / KT)
    return MICROSTATES @ weight / weight.sum()


def charged_odds(means):
    return (means[4] / means[3]) / (means[1] / means[0])


def total_odds(means):
    return ((means[4] + means[5]) / means[3]) / ((means[1] + means[2]) / means[0])


for fermi in (0.7, 1.2, 1.7, 2.2):
    for mu_c in (-7.0, -6.0, -5.0, -4.6):
        assert np.isclose(charged_odds(enumerate_means(fermi, mu_c)),
                          ratio_formula(fermi), rtol=1e-8)
filling = enumerate_means(1.7, -4.6)
ga_site_filling = (filling[1] + filling[2]) / 3
assert ga_site_filling > 0.1          # the site odds obey the formula far beyond dilution

# Tenfold N2 pressure raises mu_N by kT ln(10)/2 and lowers mu_Ga equally
pressure_factor = (charged_odds(enumerate_means(1.7, -6.0, 0.5 * KT * np.log(10)))
                   / charged_odds(enumerate_means(1.7, -6.0)))
assert np.isclose(pressure_factor, 0.1, rtol=1e-8)

# Slope of the total ratio equals the difference of mean charges
slopes = {}
for fermi in (0.7, 0.9, 1.6, 2.7):
    h = 1e-4
    slope = KT * (np.log(total_odds(enumerate_means(fermi + h, -7.0)))
                  - np.log(total_odds(enumerate_means(fermi - h, -7.0)))) / (2 * h)
    m = enumerate_means(fermi, -7.0)
    charge_difference = m[1] / (m[1] + m[2]) + m[4] / (m[4] + m[5])
    assert np.isclose(slope, charge_difference, atol=1e-5)
    slopes[fermi] = slope

# Dilute pair law: pairs = bonds * x_A * x_D * exp(binding/kT); the ring has 6 bonds
m = enumerate_means(1.6, -6.6, binding=PAIR_BINDING)
assert np.isclose(m[6], 6 * (m[4] / 3) * (m[1] / 3) * np.exp(PAIR_BINDING / KT),
                  rtol=2e-3)


# ---- Closed crystal: fixed number of carbon atoms, mu_C never appears ----
def closed_crystal(n_carbon, fermi, sites=200000):
    on_n = np.arange(n_carbon + 1.0)
    on_ga = n_carbon - on_n

    def log_choose(k):
        return gammaln(sites + 1) - gammaln(k + 1) - gammaln(sites - k + 1)
    energy = (E_A * on_n + E_D * on_ga + (E_N - MU_N) * (sites - on_n)
              + (E_GA - MU_GA) * (sites - on_ga) - fermi * (on_n - on_ga))
    log_w = log_choose(on_n) + log_choose(on_ga) - energy / KT
    w = np.exp(log_w - log_w.max())
    mean_n, mean_ga = (w @ on_n) / w.sum(), (w @ on_ga) / w.sum()
    return mean_n / mean_ga, (mean_n / (sites - mean_n)) / (mean_ga / (sites - mean_ga))


closed_ratios = {}
for n_carbon in (20, 200, 2000):
    plain, odds = closed_crystal(n_carbon, 1.65)
    assert np.isclose(odds, ratio_formula(1.65), rtol=1e-4)
    assert np.isclose(plain, ratio_formula(1.65), rtol=1e-2)   # up to 1 % filling
    closed_ratios[n_carbon] = plain


# ---- Charge neutrality in the growing layer ----
def band_density(mass, temperature):
    return 2e-6 * (mass * const.m_e * const.k * temperature
                   / (2 * np.pi * const.hbar ** 2)) ** 1.5


NC, NV = band_density(MASS_E, T_GROWTH), band_density(MASS_H, T_GROWTH)


def densities(fermi, mu_c, shift=0.0):
    """Dilute species and nondegenerate carriers; shift is added to W."""
    a_minus = SITES * np.exp(-(E_A + shift - E_N + MU_N - mu_c - fermi) / KT)
    d_plus = SITES * np.exp(-(E_D - E_GA + MU_GA - mu_c + fermi) / KT)
    return dict(A=a_minus, D=d_plus,
                A0=a_minus * G_A0 * np.exp((LEVEL_A - fermi) / KT),
                D0=d_plus * G_D0 * np.exp((fermi - LEVEL_D) / KT),
                n=NC * np.exp((fermi - GAP_GROWTH) / KT), p=NV * np.exp(-fermi / KT))


def neutral_state(mu_c, shift=0.0):
    def charge(fermi):
        s = densities(fermi, mu_c, shift)
        return s["p"] + s["D"] + N_SI - s["n"] - s["A"]
    fermi = brentq(charge, -1.0, 4.0, xtol=1e-14, rtol=1e-14)
    state = densities(fermi, mu_c, shift)
    state.update(EF=fermi, mu=mu_c, R=state["A"] / state["D"])
    state["Rtot"] = (state["A"] + state["A0"]) / (state["D"] + state["D0"])
    return state


def pair_density(s):
    return 4 * s["A"] * s["D"] / SITES * np.exp(PAIR_BINDING / KT)


def solve_carbon(total, shift=0.0, with_pairs=False):
    def mismatch(mu_c):
        s = neutral_state(mu_c, shift)
        carbon = s["A"] + s["A0"] + s["D"] + s["D0"]
        if with_pairs:
            carbon += 2 * pair_density(s)
        return np.log(carbon / total)
    return neutral_state(brentq(mismatch, -12.0, -3.0, xtol=1e-13), shift)


carbon_totals = (1e15, 1e16, 1e17, 1e18, 1e19)
states = [solve_carbon(c) for c in carbon_totals]
for s in states:
    h = 1e-4
    numeric = KT * (np.log(neutral_state(s["mu"] + h)["R"])
                    - np.log(neutral_state(s["mu"] - h)["R"])) / (2 * h)
    s["slope"] = 2 * (s["D"] - s["A"]) / (s["n"] + s["p"] + s["D"] + s["A"])
    assert np.isclose(numeric, s["slope"], rtol=1e-4, atol=1e-6)

fermi_si = GAP_GROWTH - KT * np.log(NC / N_SI)
assert np.isclose(solve_carbon(1e13)["R"], ratio_formula(fermi_si), rtol=2e-3)
heavy = states[-1]
heavy_limit = (1e19 + N_SI) / (1e19 - N_SI)
assert abs(heavy["R"] - heavy_limit) < 1e-3
assert abs(heavy["EF"] - W / 2) < 0.01

# ---- Atoms frozen after growth; only electrons equilibrate at room temperature ----
kt_room = K_B * T_ROOM
acceptors, donors = heavy["A"] + heavy["A0"], heavy["D"] + heavy["D0"]
nc_room, nv_room = band_density(MASS_E, T_ROOM), band_density(MASS_H, T_ROOM)


def room_charge(fermi):
    minus = acceptors / (1 + G_A0 * np.exp((LEVEL_A - fermi) / kt_room))
    plus = donors / (1 + G_D0 * np.exp((fermi - GAP_ROOM + DEPTH_D) / kt_room))
    return (nv_room * np.exp(-fermi / kt_room) + plus + N_SI
            - nc_room * np.exp((fermi - GAP_ROOM) / kt_room) - minus)


fermi_room = brentq(room_charge, 0.0, GAP_ROOM, xtol=1e-13)
excess = acceptors - donors - N_SI
assert excess > 0
assert np.isclose(fermi_room, LEVEL_A + kt_room
                  * np.log(G_A0 * (acceptors - excess) / excess), atol=1e-5)
holes_room = nv_room * np.exp(-fermi_room / kt_room)
electrons_room = nc_room * np.exp((fermi_room - GAP_ROOM) / kt_room)

# ---- Sizes of neglected effects ----
eta = (states[0]["EF"] - GAP_GROWTH) / KT
fermi_dirac = 2 / np.sqrt(np.pi) * quad(
    lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]
degeneracy_error = 1 - fermi_dirac / np.exp(eta)
si_weight = G_D0 * np.exp((states[0]["EF"] - LEVEL_D) / KT)
si_neutral = si_weight / (1 + si_weight)
edge_move = (GAP_ROOM - GAP_GROWTH) / 2
moved_up = solve_carbon(1e19, shift=-2 * edge_move)
moved_down = solve_carbon(1e19, shift=2 * edge_move)
charged = (heavy["A"] + heavy["D"] + N_SI + heavy["n"] + heavy["p"]) * 1e6
debye = np.sqrt(EPS_R * const.epsilon_0 * KT / (const.e * charged))
debye_shift = const.e / (8 * np.pi * EPS_R * const.epsilon_0 * debye)
paired = solve_carbon(1e19, with_pairs=True)
pair_fraction = 2 * pair_density(paired) / 1e19

# ---- Output ----
print(f"growth T = {T_GROWTH:.0f} K, kT = {KT:.4f} eV")
print(f"gap: growth {GAP_GROWTH} eV, 300 K {GAP_ROOM} eV")
print(f"masses: electron {MASS_E}, hole {MASS_H} m_e; eps_r = {EPS_R}")
print(f"sites per sublattice = {SITES:.2e} cm^-3; Si = {N_SI:.1e} cm^-3")
print(f"C_N (0/-) = Ev + {LEVEL_A} eV; C_Ga (+/0) = Ec - {DEPTH_D} eV")
print(f"neutral degeneracies: C_N {G_A0}, C_Ga {G_D0}")
print(f"Nc = {NC:.3e}, Nv = {NV:.3e} cm^-3 at growth")
print(f"W = {W:.2f} eV; crossing EF = W/2 = {W/2:.2f} eV")
print("Charged ratio at fixed EF (any mu_C, dilute carbon):")
for fermi in (1.2, 1.6, 2.0, 2.2):
    print(f"  EF = {fermi:.1f} eV: R = {ratio_formula(fermi):.3e}")
print(f"factor in R per +0.1 eV in EF = {ratio_formula(1.7)/ratio_formula(1.6):.3f}")
print(f"largest Ga-site carbon filling at EF 1.7 eV = {ga_site_filling:.3f}")
print(f"factor in R for tenfold N2 pressure at fixed EF = {pressure_factor:.3f}")
print(f"closed crystal, EF = 1.65 eV: formula R = {ratio_formula(1.65):.4f}")
for n_carbon, value in closed_ratios.items():
    print(f"  {n_carbon} C atoms on 2 x 200000 sites: R = {value:.4f}")
print("Slope d ln(R_total)/d(EF/kT):")
for fermi, value in slopes.items():
    print(f"  EF = {fermi:.1f} eV: {value:.3f}")
print("Neutral layer; mu_C from first row (eV), EF (eV), densities (cm^-3)")
print("  C total | mu_C | EF | C_N^- | C_Ga^+ | R | dlnR/d(mu_C/kT)")
for c, s in zip(carbon_totals, states):
    print(f"  {c:.0e} | {s['mu']-states[0]['mu']:.3f} | {s['EF']:.3f} | "
          f"{s['A']:.3e} | {s['D']:.3e} | {s['R']:.4g} | {s['slope']:.3f}")
print(f"R without carbon feedback (EF = {fermi_si:.3f} eV) = "
      f"{ratio_formula(fermi_si):.3e}")
print(f"heavy-carbon limit (C+Si)/(C-Si) at 1e19 cm^-3 = {heavy_limit:.4f}")
print(f"R_total with neutral centres at 1e19 cm^-3 = {heavy['Rtot']:.4f}")
print(f"neutral share of C_N at 1e19 = {heavy['A0']/acceptors:.4f}")
print(f"frozen excess acceptors = {excess:.3e} cm^-3")
print(f"300 K: EF = {fermi_room:.3f} eV above Ev")
print(f"300 K: holes = {holes_room:.2e}, electrons = {electrons_room:.1e} cm^-3")
print("Neglected effects:")
print(f"  Fermi-Dirac correction to n, first row = {100*degeneracy_error:.2f} %")
print(f"  neutral Si share, first row = {100*si_neutral:.2f} %")
print(f"  valence edge moved {edge_move:.2f} eV: R factor at fixed EF = "
      f"{np.exp(2*edge_move/KT):.0f}")
print(f"  edge up, 1e19 C: EF {moved_up['EF']:.3f} eV, R {moved_up['R']:.4f}, "
      f"R_total {moved_up['Rtot']:.4f}")
print(f"  edge down, 1e19 C: EF {moved_down['EF']:.3f} eV, R {moved_down['R']:.4f}, "
      f"R_total {moved_down['Rtot']:.4f}")
print(f"  0.1 eV error in W: R factor at fixed EF = {np.exp(0.1/KT):.2f}")
print(f"  3 k_B of vibrational entropy: R factor at fixed EF = {np.exp(3):.1f}")
print(f"  Debye length {debye*1e9:.2f} nm, equal shift {debye_shift:.3f} eV")
print(f"  pair binding at {BOND_NM} nm = {PAIR_BINDING:.3f} eV")
print(f"  carbon in pairs at 1e19 (no Si pairs, no screening) = {100*pair_fraction:.1f} %, "
      f"unpaired R = {paired['R']:.4f}")
print("all assertions hold")
```

It prints:

```
growth T = 1300 K, kT = 0.1120 eV
gap: growth 2.8 eV, 300 K 3.4 eV
masses: electron 0.2, hole 1.5 m_e; eps_r = 9.0
sites per sublattice = 4.40e+22 cm^-3; Si = 1.0e+17 cm^-3
C_N (0/-) = Ev + 0.9 eV; C_Ga (+/0) = Ec - 0.03 eV
neutral degeneracies: C_N 4, C_Ga 2
Nc = 2.025e+19, Nv = 4.159e+20 cm^-3 at growth
W = 3.20 eV; crossing EF = W/2 = 1.60 eV
Charged ratio at fixed EF (any mu_C, dilute carbon):
  EF = 1.2 eV: R = 7.918e-04
  EF = 1.6 eV: R = 1.000e+00
  EF = 2.0 eV: R = 1.263e+03
  EF = 2.2 eV: R = 4.489e+04
factor in R per +0.1 eV in EF = 5.961
largest Ga-site carbon filling at EF 1.7 eV = 0.291
factor in R for tenfold N2 pressure at fixed EF = 0.100
closed crystal, EF = 1.65 eV: formula R = 2.4416
  20 C atoms on 2 x 200000 sites: R = 2.4415
  200 C atoms on 2 x 200000 sites: R = 2.4406
  2000 C atoms on 2 x 200000 sites: R = 2.4314
Slope d ln(R_total)/d(EF/kT):
  EF = 0.7 eV: 1.040
  EF = 0.9 eV: 1.200
  EF = 1.6 eV: 1.992
  EF = 2.7 eV: 1.483
Neutral layer; mu_C from first row (eV), EF (eV), densities (cm^-3)
  C total | mu_C | EF | C_N^- | C_Ga^+ | R | dlnR/d(mu_C/kT)
  1e+15 | 0.000 | 2.204 | 9.999e+14 | 2.076e+10 | 4.817e+04 | -0.020
  1e+16 | 0.269 | 2.193 | 9.999e+15 | 2.512e+11 | 3.981e+04 | -0.200
  1e+17 | 0.889 | 1.828 | 9.823e+16 | 1.665e+15 | 58.99 | -1.868
  1e+18 | 1.299 | 1.611 | 5.479e+17 | 4.482e+17 | 1.223 | -0.200
  1e+19 | 1.558 | 1.601 | 5.031e+18 | 4.931e+18 | 1.02 | -0.020
R without carbon feedback (EF = 2.205 eV) = 4.915e+04
heavy-carbon limit (C+Si)/(C-Si) at 1e19 cm^-3 = 1.0202
R_total with neutral centres at 1e19 cm^-3 = 1.0280
neutral share of C_N at 1e19 = 0.0076
frozen excess acceptors = 3.802e+16 cm^-3
300 K: EF = 1.062 eV above Ev
300 K: holes = 6.62e+01, electrons = 1.2e-21 cm^-3
Neglected effects:
  Fermi-Dirac correction to n, first row = 0.17 %
  neutral Si share, first row = 1.26 %
  valence edge moved 0.30 eV: R factor at fixed EF = 212
  edge up, 1e19 C: EF 1.301 eV, R 1.0222, R_total 1.1359
  edge down, 1e19 C: EF 1.901 eV, R 1.0189, R_total 1.0185
  0.1 eV error in W: R factor at fixed EF = 2.44
  3 k_B of vibrational entropy: R factor at fixed EF = 20.1
  Debye length 2.35 nm, equal shift 0.034 eV
  pair binding at 0.195 nm = 0.820 eV
  carbon in pairs at 1e19 (no Si pairs, no screening) = 31.8 %, unpaired R = 1.0298
all assertions hold
```
